**Equilibrium vacancies in a 10 nm silicon sphere**

The program evaluates \(n=N e^{-G/kT}\), where \(N\) is the number of atoms, \(G\) the formation free energy of a vacancy at a given site, \(k\) the Boltzmann constant and \(T\) the temperature. For \(G=3.6\) eV and \(T=1600\) K it finds \(N\approx2.6\times10^4\) and \(n\approx1.2\times10^{-7}\). It asserts that the atom number agrees with direct counts on the diamond lattice for 40 random sphere centres. It asserts the formulas for the mean number of vacancies against enumeration of small systems, with either the sites or the atoms held fixed, and against a direct sum at the true size. Further assertions cover charged vacancies, divacancies, the fraction of atoms near the surface, the curvature shift of \(G\) and the two melting criteria. The output also sizes some of the neglected effects with rough or assumed inputs; a surface shell with \(G\) lowered by 0.5 eV would raise the total about elevenfold. The two melting estimates, about 1620 K and 1590 K, are too close to 1600 K for such rough inputs to settle the phase, so the solid state of the sphere remains an assumption.

## Program and output

```python
"""Expected number of vacancies in a small silicon sphere at equilibrium.

Result under test:  n = N exp(-G/kT),  N = (8/a^3) (pi d^3/6)
  d : sphere diameter (nm)         a : cubic lattice parameter (nm)
  G : formation free energy of a vacancy at a given site (eV)
  T : temperature (K)              k : Boltzmann constant (eV/K)
  N : number of atoms              x = exp(-G/kT) : weight of a vacant site
Small systems are enumerated state by state, atoms are counted on the real
lattice, and some of the neglected effects are sized with rough inputs.
"""
import itertools
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

k = const.k / const.e
a = const.physical_constants["lattice parameter of silicon"][0] * 1e9
d, T, G = 10.0, 1600.0, 3.6
R = d / 2
kT = k * T
volume = math.pi * d**3 / 6
site_density = 8 / a**3
omega = 1 / site_density
N = site_density * volume
x = math.exp(-G / kT)
n = N * x

# Count atoms of the diamond lattice in spheres with random centres.
shell = 0.5
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cells = np.array(list(itertools.product(range(-11, 12), repeat=3)))
atoms = a * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
rng = np.random.default_rng(7)
counts, inner_counts = [], []
for centre in a * rng.random((40, 3)):
    r2 = ((atoms - centre)**2).sum(axis=1)
    counts.append(int((r2 < R**2).sum()))
    inner_counts.append(int((r2 < (R - shell)**2).sum()))
mean_count = np.mean(counts)
assert abs(mean_count / N - 1) < 0.003   # scatter of a finite set of centres
assert max(abs(c / N - 1) for c in counts) < 0.02
shell_fraction = 1 - (1 - 2 * shell / d)**3
assert abs(1 - np.mean(inner_counts) / mean_count - shell_fraction) < 0.01

# Fixed number of sites: enumerate every pattern of vacant sites.
x_test = math.exp(-0.3 / kT)
M = 10
Z = mean = empty = 0.0
for pattern in itertools.product((0, 1), repeat=M):
    v = sum(pattern)
    weight = x_test**v
    Z += weight
    mean += v * weight
    empty += weight if v == 0 else 0.0
assert math.isclose(mean / Z, M * x_test / (1 + x_test), rel_tol=1e-12)
assert math.isclose(empty / Z, (1 + x_test)**(-M), rel_tol=1e-12)

# Fixed number of atoms: each vacancy adds one site to the crystal.
x_small = math.exp(-0.5 / kT)
atoms_small = 3
Z = mean = 0.0
for v in range(9):
    for pattern in itertools.product((0, 1), repeat=atoms_small + v):
        if sum(pattern) == v:
            Z += x_small**v
            mean += v * x_small**v
closed_form = (atoms_small + 1) * x_small / (1 - x_small)
assert math.isclose(mean / Z, closed_form, rel_tol=1e-6)  # truncated sum

# The same sum at the true size, in high precision.
mp.mp.dps = 50
N_int = round(N)
terms = [mp.binomial(N_int + v, v) * mp.mpf(x)**v for v in range(5)]
Z_true = sum(terms)
n_true = float(sum(v * t for v, t in enumerate(terms)) / Z_true)
p_any = float(1 - terms[0] / Z_true)
assert abs(n_true / (N_int * x) - 1) < 1e-4   # expected difference 1/N
assert abs(p_any / n_true - 1) < 1e-6

# Diameter for one vacancy on average, found by root search.
d_one = d * n**(-1 / 3)
d_root = brentq(lambda D: site_density * math.pi * D**3 / 6 * x - 1, 10, 1e5)
assert math.isclose(d_one, d_root, rel_tol=1e-8)

# Charged vacancies: enumerate sites with four states each.
charge_gap = 0.2
charge_factor = 1 + 2 * math.exp(-charge_gap / kT)
state_weights = [1.0, x_small] + 2 * [x_small * math.exp(-charge_gap / kT)]
Z = mean = 0.0
for states in itertools.product(range(4), repeat=5):
    weight = math.prod(state_weights[s] for s in states)
    Z += weight
    mean += weight * sum(s > 0 for s in states)
X = x_small * charge_factor
assert math.isclose(mean / Z, 5 * X / (1 + X), rel_tol=1e-12)

# Divacancies: the law (bonds) x^2 exp(B/kT), tested on a ring of sites.
x_ring, bond_weight, ring = 1e-5, 100.0, 10
Z = pairs = 0.0
for pattern in itertools.product((0, 1), repeat=ring):
    b = sum(pattern[i] * pattern[(i + 1) % ring] for i in range(ring))
    weight = x_ring**sum(pattern) * bond_weight**b
    Z += weight
    pairs += b * weight
assert abs(pairs / Z / (ring * x_ring**2 * bond_weight) - 1) < 0.01
binding = 1.6
n_pairs = 2 * N * x**2 * math.exp(binding / kT)

# Curvature: surface energy needed to add one atomic volume to the sphere.
to_eV_nm2 = 1e-18 / const.e
gamma_J = 1.2
gamma = gamma_J * to_eV_nm2
dG_curv = 4 * gamma * omega / d
R_new = (R**3 + 3 * omega / (4 * math.pi))**(1 / 3)
direct = gamma * 4 * math.pi * (R_new**2 - R**2)
assert math.isclose(direct, dG_curv, rel_tol=1e-4)

# Melting of a small sphere: free energy of solid relative to melt.
Tm, latent_kJ, gamma_sl_J = 1690.0, 50.0, 0.4
latent = latent_kJ * 1e3 / const.N_A / const.e
gamma_sl = gamma_sl_J * to_eV_nm2


def solid_minus_melt(radius, temp):
    bulk = 4 / 3 * math.pi * radius**3 / omega * latent * (1 - temp / Tm)
    return -bulk + 4 * math.pi * radius**2 * gamma_sl


def slope(temp, h=1e-3):
    return (solid_minus_melt(R + h, temp)
            - solid_minus_melt(R - h, temp)) / (2 * h)


unit_drop = gamma_sl * omega * Tm / (latent * d)
T_stationary = Tm - 4 * unit_drop
T_equal = Tm - 6 * unit_drop
assert abs(brentq(slope, 1000, Tm) - T_stationary) < 0.01
assert abs(brentq(lambda t: solid_minus_melt(R, t), 1000, Tm) - T_equal) < 0.01
assert T_equal < T < T_stationary   # the estimates do not settle the phase

# Other sizes of neglected effects.
shell_drop = 0.5
shell_factor = 1 + shell_fraction * (math.exp(shell_drop / kT) - 1)
alpha, T_room = 4e-6, 300.0
expansion_loss = 1 - (1 + alpha * (T - T_room))**(-3)
entropy_k = 5.0

assert 0.5e-7 < n < 2e-7   # the order of magnitude claimed

print(f"INPUT diameter                       {d:.1f} nm")
print(f"INPUT temperature                    {T:.0f} K")
print(f"INPUT formation free energy          {G:.2f} eV")
print(f"lattice parameter                    {a:.5f} nm")
print(f"Boltzmann constant                   {k:.6e} eV/K")
print(f"sphere volume                        {volume:.2f} nm^3")
print(f"atomic density                       {site_density:.3f} nm^-3")
print(f"volume per atom                      {omega:.5f} nm^3")
print(f"number of atoms N                    {N:.0f}")
print(f"lattice count, mean of 40 centres    {mean_count:.0f}")
print(f"lattice count, smallest and largest  {min(counts)} {max(counts)}")
print(f"thermal energy kT                    {kT:.5f} eV")
print(f"G/kT                                 {G / kT:.3f}")
print(f"vacant fraction x                    {x:.3e}")
print(f"RESULT expected vacancies n          {n:.3e}")
print(f"n from full sum, fixed atoms         {n_true:.3e}")
print(f"probability of at least one          {p_any:.3e}")
print(f"spheres per vacancy                  {1 / n:.2e}")
print(f"vacancy density                      {x * site_density * 1e21:.2e} cm^-3")
print(f"diameter for one vacancy             {d_one:.0f} nm")
print(f"factor in n if G is 0.1 eV lower     {math.exp(0.1 / kT):.2f}")
print(f"assumed extra entropy                {entropy_k:.0f} k")
print(f"factor in n from that entropy        {math.exp(entropy_k):.0f}")
print(f"rough surface energy                 {gamma_J:.1f} J/m^2")
print(f"curvature shift of G                 {dG_curv:.3f} eV")
print(f"factor in n from curvature           {math.exp(-dG_curv / kT):.2f}")
print(f"assumed shell thickness              {shell:.1f} nm")
print(f"fraction of atoms in shell           {shell_fraction:.3f}")
print(f"assumed lowering of G in shell       {shell_drop:.1f} eV")
print(f"factor in total n from shell         {shell_factor:.1f}")
print(f"assumed cost of each charged state   {charge_gap:.1f} eV")
print(f"factor in n from two charged states  {charge_factor:.2f}")
print(f"rough divacancy binding energy       {binding:.1f} eV")
print(f"expected divacancies                 {n_pairs:.1e}")
print(f"rough linear expansion coefficient   {alpha:.0e} 1/K")
print(f"loss of atoms if d is measured hot   {100 * expansion_loss:.1f} %")
print(f"rough bulk melting temperature       {Tm:.0f} K")
print(f"rough latent heat                    {latent_kJ:.0f} kJ/mol")
print(f"latent heat per atom                 {latent:.3f} eV")
print(f"rough solid-melt interface energy    {gamma_sl_J:.1f} J/m^2")
print(f"melting estimate, stationary F       {T_stationary:.0f} K")
print(f"melting estimate, F = 0              {T_equal:.0f} K")
print("every check passed")
```

Running it gives:

```
INPUT diameter                       10.0 nm
INPUT temperature                    1600 K
INPUT formation free energy          3.60 eV
lattice parameter                    0.54310 nm
Boltzmann constant                   8.617333e-05 eV/K
sphere volume                        523.60 nm^3
atomic density                       49.940 nm^-3
volume per atom                      0.02002 nm^3
number of atoms N                    26148
lattice count, mean of 40 centres    26153
lattice count, smallest and largest  26085 26193
thermal energy kT                    0.13788 eV
G/kT                                 26.110
vacant fraction x                    4.576e-12
RESULT expected vacancies n          1.197e-07
n from full sum, fixed atoms         1.197e-07
probability of at least one          1.197e-07
spheres per vacancy                  8.36e+06
vacancy density                      2.29e+11 cm^-3
diameter for one vacancy             2029 nm
factor in n if G is 0.1 eV lower     2.07
assumed extra entropy                5 k
factor in n from that entropy        148
rough surface energy                 1.2 J/m^2
curvature shift of G                 0.060 eV
factor in n from curvature           0.65
assumed shell thickness              0.5 nm
fraction of atoms in shell           0.271
assumed lowering of G in shell       0.5 eV
factor in total n from shell         10.9
assumed cost of each charged state   0.2 eV
factor in n from two charged states  1.47
rough divacancy binding energy       1.6 eV
expected divacancies                 1.2e-13
rough linear expansion coefficient   4e-06 1/K
loss of atoms if d is measured hot   1.5 %
rough bulk melting temperature       1690 K
rough latent heat                    50 kJ/mol
latent heat per atom                 0.518 eV
rough solid-melt interface energy    0.4 J/m^2
melting estimate, stationary F       1625 K
melting estimate, F = 0              1592 K
every check passed
```
